# Moving-step adatom diffusion and what its atom balance proves: verification in Python

```python
"""
Result under test: for adatom diffusion between moving steps, with each terrace
mapped to 0 <= xi <= 1,
    deposited atoms = incorporated atoms + change in the number of adatoms,
provided that the edge fluxes include the adatoms swept by the moving step.
Also tested: the growth rate of a ripple in the step train at slow growth.

Symbols: diffusion D, flux = deposited atoms per area and time, sites = atoms
per area of a full layer, k_low / k_up = attachment coefficients from the lower
and upper terrace, equilibrium = adatom density in equilibrium with a step,
length = mean terrace width, steps = number of steps in one period.
Steps descend towards +x; terrace n lies between step n and step n+1.
All atom counts are per unit length of step. Example units: nm, s, eV, K.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def vary(p, **changes):
    return SimpleNamespace(**{**vars(p), **changes})


def terrace_widths(p, x):
    width = np.roll(x, -1) - x
    width[-1] += p.steps * p.length
    return width


def volume_model(p, cells, sweep=1):
    """Conservative finite volumes. State: atoms in each cell, then positions.
    sweep=0 omits the swept adatoms from the edge conditions (a wrong model)."""
    xi = np.arange(1, cells) / cells

    def rhs(state):
        atoms = state[:-p.steps].reshape(p.steps, cells)
        width = terrace_widths(p, state[-p.steps:])
        density = atoms * cells / width[:, None]
        half = 2 * p.D * cells / width
        half_up, density_up = np.roll(half, 1), np.roll(density[:, -1], 1)
        v = 0.0
        for _ in range(10):
            low = ((half * density[:, 0] + p.k_low * p.equilibrium)
                   / (half + p.k_low - sweep * v))
            up = ((half_up * density_up + p.k_up * p.equilibrium)
                  / (half_up + p.k_up + sweep * v))
            gain_low = p.k_low * (low - p.equilibrium)
            gain_up = p.k_up * (up - p.equilibrium)
            v = (gain_low + gain_up) / p.sites
        loss_low = gain_low + (1 - sweep) * v * low
        loss_up = gain_up - (1 - sweep) * v * up
        w = v[:, None] * (1 - xi) + np.roll(v, -1)[:, None] * xi
        inner = (p.D * cells / width[:, None] * np.diff(density, axis=1)
                 + w * 0.5 * (density[:, 1:] + density[:, :-1]))
        face = np.concatenate([loss_low[:, None], inner,
                               -np.roll(loss_up, -1)[:, None]], axis=1)
        change = np.diff(face, axis=1) + p.flux * width[:, None] / cells
        return np.concatenate([change.ravel(), v])

    def start(x):
        width = terrace_widths(p, x)
        atoms = np.repeat(width * p.equilibrium / cells, cells)
        return np.concatenate([atoms, x])

    def adatoms(state):
        return state[:-p.steps].sum()

    return SimpleNamespace(rhs=rhs, start=start, adatoms=adatoms)


def collocation_model(p, degree):
    """Pointwise Chebyshev collocation; atom conservation is not built in.
    State: densities at the inner nodes, then step positions."""
    j = np.arange(degree + 1)
    xi = (1 - np.cos(np.pi * j / degree)) / 2
    c = np.where((j == 0) | (j == degree), 2.0, 1.0) * (-1.0) ** j
    diff = np.outer(c, 1 / c) / (xi[:, None] - xi[None, :] + np.eye(degree + 1))
    diff = diff - np.diag(diff.sum(axis=1))
    diff2 = diff @ diff
    moments = np.zeros(degree + 1)
    moments[0] = 1.0
    weights = np.linalg.solve(
        np.polynomial.legendre.legvander(2 * xi - 1, degree).T, moments)

    def profile(state):
        inner = state[:-p.steps].reshape(p.steps, degree - 1)
        width = terrace_widths(p, state[-p.steps:])
        r = p.D / width
        slope_left = inner @ diff[0, 1:-1]
        slope_right = inner @ diff[-1, 1:-1]
        v = np.zeros(p.steps)
        for _ in range(10):
            a11 = r * diff[0, 0] + v - p.k_low
            a12 = r * diff[0, -1]
            a21 = r * diff[-1, 0]
            a22 = r * diff[-1, -1] + np.roll(v, -1) + p.k_up
            b1 = -p.k_low * p.equilibrium - r * slope_left
            b2 = p.k_up * p.equilibrium - r * slope_right
            det = a11 * a22 - a12 * a21
            left = (b1 * a22 - a12 * b2) / det
            right = (a11 * b2 - a21 * b1) / det
            v = (p.k_low * (left - p.equilibrium)
                 + p.k_up * (np.roll(right, 1) - p.equilibrium)) / p.sites
        u = np.concatenate([left[:, None], inner, right[:, None]], axis=1)
        return u, v, width

    def rhs(state):
        u, v, width = profile(state)
        w = v[:, None] * (1 - xi) + np.roll(v, -1)[:, None] * xi
        change = (p.D / width[:, None] ** 2 * (u @ diff2.T)
                  + w / width[:, None] * (u @ diff.T) + p.flux)
        return np.concatenate([change[:, 1:-1].ravel(), v])

    def start(x):
        return np.concatenate(
            [np.full(p.steps * (degree - 1), p.equilibrium), x])

    def adatoms(state):
        u, _, width = profile(state)
        return float(np.sum(width * (u @ weights)))

    return SimpleNamespace(rhs=rhs, start=start, adatoms=adatoms,
                           profile=profile, xi=xi)


def jacobian(rhs, state):
    """Complex-step derivative, free of subtraction error."""
    result = np.empty((state.size, state.size))
    for col in range(state.size):
        shifted = state.astype(complex)
        shifted[col] += 1e-30j
        result[:, col] = rhs(shifted).imag / 1e-30
    return result


def run(model, x, times, rtol):
    answer = solve_ivp(lambda t, y: model.rhs(y), (0, times[-1]),
                       model.start(x), method="Radau", t_eval=times,
                       rtol=rtol, atol=rtol / 100,
                       jac=lambda t, y: jacobian(model.rhs, y))
    assert answer.success
    return answer.y.T


def ledger(p, model, first, state, time):
    deposited = p.flux * p.steps * p.length * time
    incorporated = p.sites * np.sum(state[-p.steps:] - first[-p.steps:])
    stored = model.adatoms(state) - model.adatoms(first)
    error = abs(deposited - incorporated - stored) / deposited
    return deposited, incorporated, stored, error


def steady_state(p, model):
    """Newton solution for equal terraces, in the frame of the steps."""
    state = model.start(np.arange(p.steps) * p.length)
    n = p.steps
    for _ in range(8):
        block = jacobian(model.rhs, state)[:-n, :-n]
        state[:-n] -= np.linalg.solve(block, model.rhs(state)[:-n])
    return state


def full_rate(p, cells=12, sweep=1):
    """Ripple eigenvalue of the full equations, phase 90 degrees, four steps."""
    model = volume_model(p, cells, sweep)
    values = np.linalg.eigvals(jacobian(model.rhs, steady_state(p, model)))
    slow = values[np.abs(values) < 5 * p.flux / p.sites]
    return slow[np.argmax(slow.imag)]


def slow_growth_rate(p, phase=np.pi / 2):
    """Derived ripple rate in the limit of small supersaturation."""
    s_low, s_up = p.D / p.k_low, p.D / p.k_up
    total = s_low + s_up + p.length
    share = ((s_up + p.length / 2) / total
             + p.length * (s_low - s_up) / (2 * total ** 2))
    g = p.length * (s_low + s_up) / total ** 2
    theta = p.equilibrium / p.sites
    e = np.exp(1j * phase)
    top = ((share + (1 - share) / e) * (e - 1)
           - 2 * theta * g * (1 - np.cos(phase)))
    bottom = 1 + theta * (s_up * (e - 1) + s_low * (1 - 1 / e)) / total
    return p.flux / p.sites * top / bottom


# --- the mapped equation, checked on an explicit diffusion solution ---
t, xi_s, x_s = sp.symbols("t xi x", real=True)
D_s, F_s, q_s = sp.symbols("D F q", positive=True)
edge, span = sp.Function("a")(t), sp.Function("l")(t)
lab = F_s * t + sp.exp(-D_s * q_s ** 2 * t) * sp.cos(q_s * x_s)
mapped = lab.subs(x_s, edge + xi_s * span)
w_s = sp.diff(edge, t) + xi_s * sp.diff(span, t)
residual = (sp.diff(span * mapped, t) - span * F_s
            - sp.diff(D_s / span * sp.diff(mapped, xi_s) + w_s * mapped, xi_s))
assert sp.simplify(sp.expand(residual)) == 0

# --- dimensionless case with strong step motion ---
hard = SimpleNamespace(D=1.0, flux=1.0, sites=1.0, k_low=5.0, k_up=1.0,
                       equilibrium=0.1, length=1.0, steps=3)
x_hard = np.array([0.0, 1.15, 1.95])
t_hard = 1.5
colloc_error = {}
for degree in (3, 6, 16):
    model = collocation_model(hard, degree)
    states = run(model, x_hard, [0, t_hard], 1e-9)
    colloc_error[degree] = ledger(hard, model, states[0], states[-1], t_hard)[3]
reference = states[-1][-3:]
assert colloc_error[16] < 1e-5
assert colloc_error[3] > 10 * colloc_error[16]

position_error, volume_error = {}, {}
for cells in (3, 16, 32):
    model = volume_model(hard, cells)
    states = run(model, x_hard, [0, t_hard], 1e-9)
    position_error[cells] = np.max(np.abs(states[-1][-3:] - reference))
    volume_error[cells] = ledger(hard, model, states[0], states[-1], t_hard)[3]
    assert volume_error[cells] < 1e-9
order = np.log2(position_error[16] / position_error[32])
assert 1.4 < order < 2.6
assert position_error[3] > 1000 * volume_error[3]

model = volume_model(hard, 16, sweep=0)
states = run(model, x_hard, [0, t_hard], 1e-9)
unswept_error = ledger(hard, model, states[0], states[-1], t_hard)[3]
assert unswept_error > 0.01

# equal terraces: closed-form travelling profile against collocation
model = collocation_model(hard, 16)
u_num, v_num, _ = model.profile(steady_state(hard, model))
v0 = hard.flux * hard.length / hard.sites
decay = np.exp(-v0 * hard.length / hard.D)
matrix = np.array([[v0 - hard.k_low, -hard.k_low],
                   [-v0 - hard.k_up, -hard.k_up * decay]])
right_side = np.array([
    hard.D * hard.flux / v0 - hard.k_low * hard.equilibrium,
    -hard.D * hard.flux / v0 - hard.flux * hard.length
    - hard.k_up * (hard.flux * hard.length / v0 + hard.equilibrium)])
A, B = np.linalg.solve(matrix, right_side)
y = model.xi * hard.length
u_exact = A + B * np.exp(-v0 * y / hard.D) - hard.flux * y / v0
profile_error = np.max(np.abs(u_num - u_exact))
assert profile_error < 1e-8 and np.max(np.abs(v_num - v0)) < 1e-8

# --- Si(111) example; kinetic values are rough ---
lattice = constants.physical_constants["lattice parameter of silicon"][0] * 1e9
sites = 8 / (np.sqrt(3) * lattice ** 2)
height = lattice / np.sqrt(3)
temperature = 1200.0
kT = constants.k * temperature / constants.e
layer_rate, coverage = 0.2, 0.10
si = SimpleNamespace(D=1e7, flux=layer_rate * sites, sites=sites,
                     k_low=1.05e4, k_up=0.95e4, equilibrium=coverage * sites,
                     length=100.0, steps=4)
ripple = 2.0
index = np.arange(4)
x_si = index * si.length + ripple * np.cos(np.pi * index / 2)
times = np.array([0, 0.005, 10.0, 30.0, 50.0])
volume = volume_model(si, 12)
states = run(volume, x_si, times, 1e-8)
books = [ledger(si, volume, states[0], s, time)
         for s, time in zip(states[1:], times[1:])]
assert max(b[3] for b in books) < 1e-7
colloc = collocation_model(si, 8)
states_c = run(colloc, x_si, times, 1e-8)
books_c = [ledger(si, colloc, states_c[0], s, time)
           for s, time in zip(states_c[1:], times[1:])]
assert books_c[0][3] < 1e-3 and books_c[-1][3] < 1e-7
method_gap = np.max(np.abs(states[-1][-4:] - states_c[-1][-4:]))
assert method_gap < 5e-3

amplitude = np.abs((states[:, -4:] - index * si.length)
                   @ np.exp(-1j * np.pi * index / 2)) / 2
run_rate = np.log(amplitude[-1] / amplitude[2]) / (times[-1] - times[2])
rate = full_rate(si)
rate_fine = full_rate(si, cells=24)
assert abs(run_rate / rate.real - 1) < 0.05
assert abs(rate_fine - rate) < 0.01 * abs(rate.real)

# the derived rate must be approached in proportion to the flux
gaps = []
for factor in (1.0, 0.1, 0.01):
    slower = vary(si, flux=si.flux * factor)
    gaps.append(abs(full_rate(slower) - slow_growth_rate(slower))
                / (slower.flux / slower.sites))
assert gaps[2] < 2e-4 and 7 < gaps[0] / gaps[1] < 13

# cause of the growth: the swept equilibrium adatoms
rate_unswept = full_rate(si, sweep=0)
assert rate.real > 0 > rate_unswept.real
critical = brentq(lambda th: slow_growth_rate(
    vary(si, equilibrium=th * sites)).real, 1e-4, 0.3)
assert full_rate(vary(si, equilibrium=0.8 * critical * sites)).real < 0
assert full_rate(vary(si, equilibrium=1.2 * critical * sites)).real > 0

# --- sizes of neglected effects, from rough inputs ---
line_energy, repulsion = 0.2, 0.05
desorb_energy, desorb_attempt = 4.2, 1e14
field, charge = 5e-7, 0.1
final_width = terrace_widths(si, states[-1][-4:])
density = states[-1][:-4].reshape(4, 12) * 12 / final_width[:, None]
excess = density.max() / si.equilibrium - 1
barrier = np.pi * line_energy ** 2 / (sites * kT * np.log1p(excess))
desorption = desorb_attempt * np.exp(-desorb_energy / kT)
shift = (2 * repulsion / (si.length - ripple) ** 3
         - 2 * repulsion / (si.length + ripple) ** 3) / (sites * kT)
drift = si.D * charge * field / kT
step_speed = layer_rate * si.length
stiffness = 12 * repulsion / si.length ** 4
wander = np.sqrt(kT / (2 * np.sqrt(line_energy * stiffness)))

print("DIMENSIONLESS CASE: D=%g F=%g n_s=%g k_low=%g k_up=%g rho_eq=%g L=%g"
      % (hard.D, hard.flux, hard.sites, hard.k_low, hard.k_up,
         hard.equilibrium, hard.length))
print("start positions", x_hard, " end time", t_hard)
for degree, value in colloc_error.items():
    print(f"collocation degree {degree}: relative ledger error {value:.1e}")
for cells in position_error:
    print(f"volumes, {cells} cells: ledger error {volume_error[cells]:.1e}, "
          f"position error {position_error[cells]:.2e}")
print(f"measured order of the volume method: {order:.2f}")
print(f"relative ledger error without swept adatoms: {unswept_error:.3f}")
print(f"travelling profile: A = {A:.4f}, B = {B:.4f}, v = {v0:.4f}")
print(f"edge densities: left {u_exact[0]:.4f}, right {u_exact[-1]:.4f}")
print(f"largest profile error of collocation: {profile_error:.1e}")
print("SI(111) EXAMPLE (rough kinetic values)")
print(f"temperature {temperature:.0f} K, kT {kT:.4f} eV")
print(f"bilayer sites {sites:.3f} nm^-2, step height {height:.4f} nm")
print(f"terrace {si.length:.0f} nm, steps {si.steps}, miscut "
      f"{np.degrees(np.arctan(height / si.length)):.3f} deg")
print(f"growth {layer_rate} bilayer/s, flux {si.flux:.4f} nm^-2 s^-1")
print(f"D {si.D:.1e} nm^2/s, k_low {si.k_low:.0f}, k_up {si.k_up:.0f} nm/s")
print(f"equilibrium coverage {coverage:.2f}, density "
      f"{si.equilibrium:.4f} nm^-2")
print(f"diffusion time L^2/D {1e3 * si.length**2 / si.D:.2f} ms, attachment "
      f"time L/(k_low+k_up) {1e3 * si.length / (si.k_low + si.k_up):.2f} ms")
print("ledger in atoms per nm of step; last two: relative errors")
print("time(s) deposited incorporated adatom-change volumes collocation")
for time, b, bc in zip(times[1:], books, books_c):
    print(f"{time:g} {b[0]:.4f} {b[1]:.4f} {b[2]:.4f} {b[3]:.1e} {bc[3]:.1e}")
print(f"largest position gap between methods at end: {method_gap:.1e} nm")
print("ripple amplitude at 0, 10, 30, 50 s (nm):",
      " ".join(f"{a:.4f}" for a in amplitude[[0, 2, 3, 4]]))
print(f"ripple growth rate from run, 10 to 50 s: {run_rate:.6f} s^-1")
print(f"full eigenvalue: {rate.real:.6f} + {rate.imag:.6f} i s^-1")
print(f"mesh shift of eigenvalue, 12 to 24 cells: "
      f"{abs(rate_fine - rate):.1e} s^-1")
formula = slow_growth_rate(si)
print(f"slow-growth formula: {formula.real:.6f} + {formula.imag:.6f} i s^-1")
print("formula gap / layer rate at flux x 1, 0.1, 0.01:",
      " ".join(f"{g:.2e}" for g in gaps))
print(f"real rate without swept adatoms: {rate_unswept.real:.6f} s^-1")
print(f"critical equilibrium coverage (formula, four-step ripple): {critical:.4f}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"step energy {line_energy} eV/nm, repulsion {repulsion} eV nm")
print(f"largest supersaturation {100 * excess:.3f} %, nucleation barrier "
      f"{barrier:.2f} eV = {barrier / kT:.0f} kT")
print(f"desorption: {desorb_energy} eV, {desorb_attempt:.0e} s^-1 -> "
      f"{desorption:.1e} bilayer/s, {desorption / layer_rate:.1e} of growth")
print(f"repulsion: relative shift of equilibrium density {shift:.1e}")
print(f"heating current: {field * 1e7:.1f} V/cm, charge {charge} e -> drift "
      f"{drift:.2f} nm/s; step speed {step_speed:.1f} nm/s")
print(f"thermal step wandering (harmonic estimate) {wander:.1f} nm, "
      f"{100 * wander / si.length:.0f} % of terrace")
print("finished without a failed check")
```

Printed output:

```
DIMENSIONLESS CASE: D=1 F=1 n_s=1 k_low=5 k_up=1 rho_eq=0.1 L=1
start positions [0.   1.15 1.95]  end time 1.5
collocation degree 3: relative ledger error 1.4e-02
collocation degree 6: relative ledger error 1.5e-07
collocation degree 16: relative ledger error 1.1e-13
volumes, 3 cells: ledger error 9.9e-16, position error 3.21e-02
volumes, 16 cells: ledger error 4.4e-16, position error 1.12e-03
volumes, 32 cells: ledger error 4.9e-17, position error 2.79e-04
measured order of the volume method: 2.00
relative ledger error without swept adatoms: 0.115
travelling profile: A = 1.8390, B = -1.5712, v = 1.0000
edge densities: left 0.2678, right 0.2610
largest profile error of collocation: 1.0e-14
SI(111) EXAMPLE (rough kinetic values)
temperature 1200 K, kT 0.1034 eV
bilayer sites 15.659 nm^-2, step height 0.3136 nm
terrace 100 nm, steps 4, miscut 0.180 deg
growth 0.2 bilayer/s, flux 3.1318 nm^-2 s^-1
D 1.0e+07 nm^2/s, k_low 10500, k_up 9500 nm/s
equilibrium coverage 0.10, density 1.5659 nm^-2
diffusion time L^2/D 1.00 ms, attachment time L/(k_low+k_up) 5.00 ms
ledger in atoms per nm of step; last two: relative errors
time(s) deposited incorporated adatom-change volumes collocation
0.005 6.2636 2.2771 3.9865 1.0e-13 2.0e-11
10 12527.2707 12520.9003 6.3703 1.8e-17 2.0e-11
30 37581.8120 37575.4404 6.3716 8.5e-17 2.0e-11
50 62636.3533 62629.9799 6.3734 1.7e-16 2.0e-11
largest position gap between methods at end: 4.5e-05 nm
ripple amplitude at 0, 10, 30, 50 s (nm): 2.0000 2.1788 2.5868 3.0712
ripple growth rate from run, 10 to 50 s: 0.008582 s^-1
full eigenvalue: 0.008582 + 0.200119 i s^-1
mesh shift of eigenvalue, 12 to 24 cells: 1.1e-07 s^-1
slow-growth formula: 0.008223 + 0.200170 i s^-1
formula gap / layer rate at flux x 1, 0.1, 0.01: 1.82e-03 1.82e-04 1.82e-05
real rate without swept adatoms: -0.008864 s^-1
critical equilibrium coverage (formula, four-step ripple): 0.0525
NEGLECTED EFFECTS (rough inputs)
step energy 0.2 eV/nm, repulsion 0.05 eV nm
largest supersaturation 1.069 %, nucleation barrier 7.30 eV = 71 kT
desorption: 4.2 eV, 1e+14 s^-1 -> 2.3e-04 bilayer/s, 1.1e-03 of growth
repulsion: relative shift of equilibrium density 7.4e-09
heating current: 5.0 V/cm, charge 0.1 e -> drift 4.84 nm/s; step speed 20.0 nm/s
thermal step wandering (harmonic estimate) 38.6 nm, 39 % of terrace
finished without a failed check
```
